# Non-negative implant doses for a retrograde profile by least squares: a program that tests the result

```python
"""
Result under test: implant doses d_j >= 0 that minimise the squared misfit between
sum_j d_j a_j(x) and a target profile are found by an active-set method, and
ordinary least squares (OLS) can return negative doses for a retrograde target.
For equal-width Gaussians and a target Gaussian of that width, the OLS dose of
implant j has sign (-1)^m, m = number of implant depths between it and the target,
while non-negative least squares (NNLS) keeps only the bracketing implants.

Symbols: a_j(x) profile per unit dose (1/nm), x depth (nm), range = mean depth,
straggle = standard deviation. Doses are in 1e12 cm^-2, concentrations in
1e17 cm^-3; one dose unit spread over 1 nm is 100 concentration units.
Ranges and straggles are rough values in the regime of boron in silicon.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.optimize import nnls, brentq

UNIT = 1e12 * 1e7 / 1e17
energy = np.array([10, 30, 70, 120, 190, 280])                 # keV
rng_nm = np.array([40., 110., 230., 370., 550., 750.])         # nm
strag = np.array([20., 40., 65., 80., 100., 115.])             # nm
SURF, PEAK, X_PEAK = 0.2, 3.0, 650.0
BROAD, NARROW = 180.0, 60.0


def gauss(x, mean, sd):
    return np.exp(-0.5 * ((x - mean) / sd) ** 2) / (sd * np.sqrt(2 * np.pi))


def gaussian_columns(x, scale=1.0):
    return UNIT * gauss(x[:, None], scale * rng_nm, strag)


def target(x, width):
    bell = np.exp(-0.5 * ((x - X_PEAK) / width) ** 2)
    return np.where(x <= X_PEAK, SURF + (PEAK - SURF) * bell, PEAK * bell)


def midpoints(step, depth):
    return np.arange(step / 2, depth, step)


def ols(A, b):
    return np.linalg.lstsq(A, b, rcond=None)[0]


def misfit(A, b, d):
    return np.linalg.norm(A @ d - b) / np.linalg.norm(b)


def active_set(A, b):
    """Return the non-negative minimiser and the path of (free set, misfit)."""
    n = A.shape[1]
    free = np.zeros(n, bool)
    d = np.zeros(n)
    path = [((), 1.0)]
    tol = 1e-11 * np.linalg.norm(A, axis=0) * np.linalg.norm(b)
    for _ in range(200):
        push = A.T @ (b - A @ d)
        allowed = ~free & (push > tol)
        if not allowed.any():
            return d, path
        free[np.argmax(np.where(allowed, push, -np.inf))] = True
        while True:
            trial = np.zeros(n)
            trial[free] = ols(A[:, free], b)
            if trial[free].min() > 0:
                break
            bad = free & (trial <= 0)
            step = np.min(d[bad] / (d[bad] - trial[bad]))
            d = d + step * (trial - d)
            free &= d > 1e-13 * np.abs(d).max()
            d[~free] = 0.0
        d = trial
        path.append((tuple(np.flatnonzero(free)), misfit(A, b, d)))
    raise RuntimeError("active-set method did not stop")


def enumerate_best(A, b):
    """Best non-negative fit by trying every possible free set."""
    best, best_d = 1.0, np.zeros(A.shape[1])
    for size in range(1, A.shape[1] + 1):
        for subset in combinations(range(A.shape[1]), size):
            cols = list(subset)
            part = ols(A[:, cols], b)
            if part.min() >= 0:
                d = np.zeros(A.shape[1])
                d[cols] = part
                if misfit(A, b, d) < best:
                    best, best_d = misfit(A, b, d), d
    return best_d


def row(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in values)


# ---- two equal-width implants, target beyond the deeper one --------------------
sd, sep, beyond = 100.0, 200.0, 100.0
line = np.arange(-1000.0, 1500.0, 1.0)
for s_, t_ in [(sep, beyond), (150.0, 40.0), (260.0, 170.0), (sep, -70.0)]:
    A2 = np.column_stack([gauss(line, 0, sd), gauss(line, s_, sd)])
    b2 = gauss(line, s_ + t_, sd)
    d_num = ols(A2, b2)
    d1 = (-np.exp(-(s_**2 + t_**2) / (4 * sd**2))
          * (1 - np.exp(-s_ * t_ / (2 * sd**2))) / (1 - np.exp(-s_**2 / (2 * sd**2))))
    assert abs(d_num[0] - d1) < 1e-8
    assert (d_num[0] < 0) == (t_ > 0)
    if t_ > 0:
        d_pos = nnls(A2, b2)[0]
        assert d_pos[0] == 0 and abs(d_pos[1] - np.exp(-t_**2 / (4 * sd**2))) < 1e-8
        over = d_num[1] - d_pos[1]
        assert abs(over - np.exp(-s_**2 / (4 * sd**2)) * abs(d1)) < 1e-8
    if (s_, t_) == (sep, beyond):
        print(f"Two implants: straggle {sd:.0f} nm, separation {sep:.0f} nm, "
              f"target {beyond:.0f} nm beyond")
        print(f"  OLS doses per unit target dose: {row(d_num, 4)}")
        print(f"  NNLS doses: {row(d_pos, 4)}; clipped OLS overdose {over:.4f}")

# ---- sign rule and NNLS support for five equal-width implants ------------------
nodes = np.array([0.0, 1.7, 3.2, 5.1, 6.6])                    # units of straggle
line = np.arange(-12.0, 20.0, 0.05)
A5 = gauss(line[:, None], nodes, 1.0)
for t_ in [-1.3, 0.8, 2.5, 4.0, 5.9, 8.0]:
    b5 = gauss(line, t_, 1.0)
    d_ols = ols(A5, b5)
    between = [np.sum((nodes > min(r, t_)) & (nodes < max(r, t_))) for r in nodes]
    assert np.abs(d_ols).min() > 1e-9
    assert np.array_equal(np.sign(d_ols), (-1.0) ** np.array(between))
    d_pos, _ = active_set(A5, b5)
    assert np.array_equal(d_pos > 0, np.array(between) == 0)
    if t_ == 5.9:
        keep = d_ols > 0
        refit = ols(A5[:, keep], b5)
        assert refit.min() < 0        # one round of dropping negatives is not enough
        print(f"Five implants at depths {row(nodes, 1)} straggles, target at {t_}")
        print(f"  OLS doses: {row(d_ols, 4)}")
        print(f"  Refit after dropping negatives, depths {row(nodes[keep], 1)}: "
              f"{row(refit, 4)}")
        print(f"  NNLS doses: {row(d_pos, 4)}")

# ---- retrograde well with six energies -----------------------------------------
STEP, DEPTH = 2.0, 1400.0
x = midpoints(STEP, DEPTH)
A = gaussian_columns(x)
print("Energies (keV):", *energy)
print("Rough ranges (nm):", row(rng_nm, 0))
print("Rough straggles (nm):", row(strag, 0))
print(f"Target: surface {SURF*1e17:.1e}, peak {PEAK*1e17:.1e} cm^-3 at {X_PEAK:.0f} nm")
unit_cols = A / np.linalg.norm(A, axis=0)
print(f"Condition number of normalised columns: {np.linalg.cond(unit_cols):.2f}")
near = x < 200
designs = {}
for name, width in [("Broad", BROAD), ("Narrow", NARROW)]:
    b = target(x, width)
    d_ols = ols(A, b)
    d_pos, path = active_set(A, b)
    slope = A.T @ (A @ d_pos - b)
    slope_rel = slope / (np.linalg.norm(A, axis=0) * np.linalg.norm(b))
    assert d_pos.min() >= 0 and slope_rel.min() > -1e-9
    assert np.abs(d_pos * slope_rel).max() < 1e-9
    assert np.allclose(d_pos, enumerate_best(A, b), atol=1e-8)
    assert np.allclose(d_pos, nnls(A, b)[0], atol=1e-8)
    errors = [p[1] for p in path]
    assert all(later < earlier for earlier, later in zip(errors, errors[1:]))
    clipped = np.maximum(d_ols, 0)
    designs[name] = (b, d_ols, d_pos)
    print(f"{name} target, width {width:.0f} nm, areal dose "
          f"{b.sum()*STEP/UNIT:.3f}e12 cm^-2")
    print(f"  OLS doses (1e12 cm^-2): {row(d_ols)}")
    print(f"  NNLS doses (1e12 cm^-2): {row(d_pos)}; total {d_pos.sum():.3f}")
    print(f"  Relative misfit: OLS {misfit(A,b,d_ols):.4f}, NNLS {misfit(A,b,d_pos):.4f}"
          f", clipped OLS {misfit(A,b,clipped):.4f}")
    print(f"  Mean over 0-200 nm (1e17 cm^-3): target {b[near].mean():.4f}, "
          f"NNLS {(A@d_pos)[near].mean():.4f}")
    if name == "Broad":
        assert d_ols.min() > 0 and np.allclose(d_ols, d_pos, atol=1e-8)
    else:
        assert d_ols.min() < 0
        assert misfit(A, b, clipped) > misfit(A, b, d_pos) > misfit(A, b, d_ols)
        print(f"  Scaled slopes at NNLS optimum: {row(slope_rel + 0.0, 4)}")
        for members, err in path[1:]:
            print("  Free energies (keV):", *energy[list(members)], f"; misfit {err:.4f}")
        print("  Depth (nm): target, OLS, NNLS (1e17 cm^-3)")
        for depth in [50., 200., 400., 550., 650., 900.]:
            p = np.array([depth])
            c = gaussian_columns(p)
            print(f"  {depth:.0f}: " + row([target(p, width)[0], (c @ d_ols)[0],
                                            (c @ d_pos)[0]]))

# random targets: active-set method against full enumeration
random = np.random.default_rng(4)
for _ in range(12):
    b = sum(random.uniform(0, 3) * np.exp(-0.5 * ((x - random.uniform(50, 900))
            / random.uniform(30, 150)) ** 2) for _ in range(3))
    assert np.allclose(active_set(A, b)[0], enumerate_best(A, b), atol=1e-7)

# ---- numerical convergence ------------------------------------------------------
for label, step, depth in [("Mesh 2 to 1 nm", 1.0, DEPTH), ("Window to 1800 nm", STEP, 1800.)]:
    xf = midpoints(step, depth)
    shift = max(np.abs(active_set(gaussian_columns(xf), target(xf, w))[0]
                       - designs[n][2]).max()
                for n, w in [("Broad", BROAD), ("Narrow", NARROW)])
    assert shift < 0.01
    print(f"{label}: largest dose shift {shift:.1e} x 1e12 cm^-2")

# ---- size of neglected effects, all with rough parameters ------------------------
SKEW, TAIL_PART, TAIL_LEN, RANGE_ERR = -0.7, 0.05, 100.0, 0.05
root = np.sqrt(2 / np.pi)


def skewness(u):      # u = right width minus left width at unit standard deviation
    return root * u * ((4 / np.pi - 1) * u**2 + 1 - (1 - 2 / np.pi) * u**2)


u = brentq(lambda v: skewness(v) - SKEW, -1.65, 0.0)
product = 1 - (1 - 2 / np.pi) * u**2
left = (-u + np.sqrt(u**2 + 4 * product)) / 2
right = left + u


def skewed(z):
    y = z + root * u
    return root / (left + right) * np.exp(-0.5 * (y / np.where(y < 0, left, right)) ** 2)


z = np.arange(-12, 12, 0.001)
moments = [np.sum(z**k * skewed(z)) * 0.001 for k in range(4)]
assert np.allclose(moments, [1, 0, 1, SKEW], atol=1e-4)

skew_cols = UNIT * skewed((x[:, None] - rng_nm) / strag) / strag
tail = np.where(x[:, None] > rng_nm,
                np.exp(-np.maximum(x[:, None] - rng_nm, 0) / TAIL_LEN) / TAIL_LEN, 0)
tail_cols = (1 - TAIL_PART) * A + TAIL_PART * UNIT * tail


def diffuse(profile, length):     # reflecting surface
    kernel = gauss(x[:, None] - x, 0, length) + gauss(x[:, None] + x, 0, length)
    return kernel @ profile * STEP


temp, seconds, d0, barrier = 1273.15, 10.0, 0.8, 3.5           # K, s, cm^2/s, eV
kT = constants.k * temp / constants.e
length = np.sqrt(2 * d0 * np.exp(-barrier / kT) * seconds) * 1e7
TED = 30.0
b, _, d_pos = designs["Broad"]
base = A @ d_pos
for L in (length, TED):
    assert abs(diffuse(base, L).sum() / base.sum() - 1) < 1e-4
print(f"Anneal {temp:.0f} K, {seconds:.0f} s: diffusion length {length:.2f} nm "
      f"(rough {d0} cm^2/s, {barrier} eV)")
print("Broad design, same doses (skewed case: two-piece Gaussian): rms change / target rms; 0-200 nm mean; value at 1199 nm")
deep = np.argmin(np.abs(x - 1199))
cases = [("no correction", base),
         (f"skewness {SKEW}", skew_cols @ d_pos),
         (f"channelled {TAIL_PART:.0%}, tail {TAIL_LEN:.0f} nm", tail_cols @ d_pos),
         (f"ranges +{RANGE_ERR:.0%}", gaussian_columns(x, 1 + RANGE_ERR) @ d_pos),
         ("ordinary diffusion", diffuse(base, length)),
         (f"enhanced diffusion {TED:.0f} nm", diffuse(base, TED))]
for label, prof in cases:
    change = np.linalg.norm(prof - base) / np.linalg.norm(b)
    print(f"  {label}: {change:.4f}; {prof[near].mean():.4f}; {prof[deep]:.5f} (1e17 cm^-3)")
b_narrow = designs["Narrow"][0]
print(f"Narrow target, skewed columns, OLS (1e12 cm^-2): {row(ols(skew_cols, b_narrow))}")
print(f"Narrow target, skewed columns, NNLS (1e12 cm^-2): "
      f"{row(active_set(skew_cols, b_narrow)[0])}")
debye = np.sqrt(11.7 * constants.epsilon_0 * constants.k * 300
                / (constants.e**2 * SURF * 1e23)) * 1e9
print(f"Debye length at surface doping, 300 K, permittivity 11.7: {debye:.1f} nm")
print("all assertions hold")
```

Running it gives:

```
Two implants: straggle 100 nm, separation 200 nm, target 100 nm beyond
  OLS doses per unit target dose: -0.2095 0.8559
  NNLS doses: 0.0000 0.7788; clipped OLS overdose 0.0771
Five implants at depths 0.0 1.7 3.2 5.1 6.6 straggles, target at 5.9
  OLS doses: -0.0264 0.0771 -0.1517 0.5932 0.5549
  Refit after dropping negatives, depths 1.7 5.1 6.6: -0.0180 0.5168 0.5903
  NNLS doses: 0.0000 0.0000 0.0000 0.5154 0.5911
Energies (keV): 10 30 70 120 190 280
Rough ranges (nm): 40 110 230 370 550 750
Rough straggles (nm): 20 40 65 80 100 115
Target: surface 2.0e+16, peak 3.0e+17 cm^-3 at 650 nm
Condition number of normalised columns: 2.12
Broad target, width 180 nm, areal dose 14.382e12 cm^-2
  OLS doses (1e12 cm^-2): 0.105 0.197 0.409 1.166 5.231 6.856
  NNLS doses (1e12 cm^-2): 0.105 0.197 0.409 1.166 5.231 6.856; total 13.965
  Relative misfit: OLS 0.0608, NNLS 0.0608, clipped OLS 0.0608
  Mean over 0-200 nm (1e17 cm^-3): target 0.2383, NNLS 0.2249
Narrow target, width 60 nm, areal dose 5.662e12 cm^-2
  OLS doses (1e12 cm^-2): 0.113 0.112 0.631 -0.806 3.449 2.731
  NNLS doses (1e12 cm^-2): 0.104 0.172 0.332 0.000 3.069 2.879; total 6.556
  Relative misfit: OLS 0.5573, NNLS 0.5712, clipped OLS 0.5774
  Mean over 0-200 nm (1e17 cm^-3): target 0.2000, NNLS 0.1895
  Scaled slopes at NNLS optimum: -0.0000 0.0000 -0.0000 0.1039 -0.0000 0.0000
  Free energies (keV): 190 ; misfit 0.7093
  Free energies (keV): 190 280 ; misfit 0.5808
  Free energies (keV): 30 190 280 ; misfit 0.5760
  Free energies (keV): 30 70 190 280 ; misfit 0.5724
  Free energies (keV): 10 30 70 190 280 ; misfit 0.5712
  Depth (nm): target, OLS, NNLS (1e17 cm^-3)
  50: 0.200 0.243 0.243
  200: 0.200 0.318 0.200
  400: 0.200 0.094 0.414
  550: 0.898 1.553 1.444
  650: 3.000 1.483 1.427
  900: 0.001 0.408 0.429
Mesh 2 to 1 nm: largest dose shift 3.5e-06 x 1e12 cm^-2
Window to 1800 nm: largest dose shift 1.4e-11 x 1e12 cm^-2
Anneal 1273 K, 10 s: diffusion length 4.73 nm (rough 0.8 cm^2/s, 3.5 eV)
Broad design, same doses (skewed case: two-piece Gaussian): rms change / target rms; 0-200 nm mean; value at 1199 nm
  no correction: 0.0000; 0.2249; 0.00116 (1e17 cm^-3)
  skewness -0.7: 0.1576; 0.2322; 0.00000 (1e17 cm^-3)
  channelled 5%, tail 100 nm: 0.0376; 0.2187; 0.00537 (1e17 cm^-3)
  ranges +5%: 0.1381; 0.2076; 0.00394 (1e17 cm^-3)
  ordinary diffusion: 0.0007; 0.2250; 0.00118 (1e17 cm^-3)
  enhanced diffusion 30 nm: 0.0161; 0.2300; 0.00183 (1e17 cm^-3)
Narrow target, skewed columns, OLS (1e12 cm^-2): 0.098 0.139 0.551 -0.987 4.418 1.712
Narrow target, skewed columns, NNLS (1e12 cm^-2): 0.095 0.183 0.242 0.000 4.036 1.822
Debye length at surface doping, 300 K, permittivity 11.7: 28.9 nm
all assertions hold
```
